# The compression–speed line of a turbomolecular blade row

**Student:** I am told that a blade row follows a straight line between maximum flow and maximum compression. Why a straight line? Moving blades look complicated.

**Lecturer:** Begin with the premises.

1. Molecules do not collide with one another. They meet only surfaces.
2. The gas on side 1 (inlet) and side 2 (outlet) is Maxwellian, at one temperature $T$, and at rest relative to the casing. The state is steady.
3. Blades are thin, flat, parallel and long in the radial direction, and all parts move at the same tangential speed $U$. End effects are left out.
4. Each molecule that strikes a blade leaves it again, diffusely, by the cosine law in the blade's frame.

Let $A$ be the open area, $m$ the molecular mass and $p_1,p_2$ the pressures. The number density is $n=p/kT$, and the one-way rate onto $A$ is

$$nA\int_0^\infty v_z\sqrt{\frac{m}{2\pi kT}}\,e^{-mv_z^2/2kT}\,dv_z=nA\sqrt{\frac{kT}{2\pi m}}=\frac{pA}{\sqrt{2\pi mkT}} .$$

The blades move at right angles to $z$, so this rate is the same in their frame.

Let $M_{12}$ be the probability that a molecule entering from side 1 finally leaves on side 2, and $M_{21}$ the reverse probability. The net rate is

$$\dot N=\frac{A}{\sqrt{2\pi mkT}}\,(M_{12}p_1-M_{21}p_2).$$

The Ho coefficient $W$ is the net rate divided by the rate arriving from side 1. With $K=p_2/p_1$,

$$W=M_{12}-K M_{21}.$$

**Student:** That is straight only if the probabilities don't depend on pressure.

**Lecturer:** Premises 1 and 4 ensure that. Each molecule's path is independent of the others, so $M_{12}$ and $M_{21}$ depend on geometry and speed, not on density.

At zero net flow, $W=0$ and $K=K_0=M_{12}/M_{21}$. At equal pressures, $K=1$ and $W=W_{\max}=M_{12}-M_{21}=M_{21}(K_0-1)$. For $K_0\neq1$, therefore,

$$W=M_{21}(K_0-K)=W_{\max}\frac{K_0-K}{K_0-1}.$$

## Where the probabilities come from

**Student:** You have moved the whole difficulty into two letters. How does blade speed enter?

**Lecturer:** Work in the blade frame. Let $x$ run along the row and $z$ from side 1 to side 2. The blades have chord $b$ and spacing $a$ along $x$. They make an angle $\alpha$ with the row plane and lean towards $+x$ as $z$ increases. They move towards $-x$, so in their frame the gas drifts towards $+x$ with speed $U$. Measure velocities in units of $\sqrt{2kT/m}$ and define

$$S=\frac{U}{\sqrt{2kT/m}} .$$

For entering molecules, the axial velocity $w$ has density $2we^{-w^2}$, because faster molecules cross the opening more often. The tangential velocity has density $e^{-(v_x-S)^2}/\sqrt\pi$. The fraction whose slope $v_x/w$ is less than $t$ is

$$G=\int_0^\infty 2we^{-w^2}\,\tfrac12\left[1+\operatorname{erf}(tw-S)\right]dw .$$

**Student:** Can that be integrated?

**Lecturer:** By parts. The boundary term is $\tfrac12\operatorname{erfc}S$, and what remains is

$$\frac{t}{\sqrt\pi}\int_0^\infty e^{-w^2-(tw-S)^2}dw .$$

The exponent equals

$$-(1+t^2)\left(w-\frac{tS}{1+t^2}\right)^2-\frac{S^2}{1+t^2}.$$

With $t=\tan\varphi$ the Gaussian integral gives

$$G(\varphi,S)=\tfrac12\operatorname{erfc}S+\tfrac12\sin\varphi\;e^{-S^2\cos^2\varphi}\left[1+\operatorname{erf}(S\sin\varphi)\right].$$

For $S=0$ this is $\tfrac12(1+\sin\varphi)$. The cosine law has the same angular distribution as a resting gas passing through an opening. So this is also the fraction of diffusely emitted molecules whose projected angle from the surface normal is less than $\varphi$.

**Student:** But a molecule may bounce between two blades many times. One angular distribution cannot settle that.

**Lecturer:** We need a second function. Take the channel between two blades, with $b$ as the unit of length and $\sigma=a/b$. Blade A runs from $(0,0)$ to $(\cos\alpha,\sin\alpha)$. Blade B is the same line shifted by $\sigma$ along $x$. A fraction $u$ of the chord, counted from side 1, marks a point on either blade.

Let $P(u)$ be the probability that a molecule emitted from B at $u$ finally leaves on side 2. From that point, let $\theta$ be the projected angle from the normal, positive towards side 2. Point $v$ on A is displaced by $v-u-\sigma\cos\alpha$ along the blade and by $\sigma\sin\alpha$ across the channel. Its direction has

$$\sin\theta=g(u,v)=\frac{v-u-\sigma\cos\alpha}{\sqrt{(v-u-\sigma\cos\alpha)^2+\sigma^2\sin^2\alpha}} .$$

The molecule leaves directly on side 2 with probability $\tfrac12[1-g(u,1)]$. It strikes A between $v$ and $v+dv$ with probability $\tfrac12\,\partial_v g\,dv$.

**Student:** Then you need the corresponding probability for A as well.

**Lecturer:** Symmetry supplies it. A half-turn about the channel's centre exchanges A with B, side 1 with side 2, and $v$ with $1-v$. Every point has a direct escape probability above a fixed positive number, so the chance of remaining after many bounces tends to zero. A molecule that does not leave on side 2 therefore leaves on side 1. Thus the probability from A is $1-P(1-v)$, and

$$P(u)=\tfrac12[1-g(u,1)]+\tfrac12\int_0^1\partial_v g\,[1-P(1-v)]\,dv .$$

The part with 1 in the bracket integrates to $\tfrac12[g(u,1)-g(u,0)]$, which leaves

$$P(u)=\tfrac12[1-g(u,0)]-\tfrac12\int_0^1\partial_v g(u,v)\,P(1-v)\,dv .$$

This equation contains no blade speed, because emission is described in the blade frame.

**Student:** So speed matters only on the first flight?

**Lecturer:** Within these premises, yes. A molecule enters at $x=\sigma y$, with $y$ uniform between 0 and 1. Seen from there, point $u$ on A has coordinates $X_A=u\cos\alpha-\sigma y$ and $Z=u\sin\alpha$. Point $u$ on B has $X_B=X_A+\sigma$ and the same $Z$. Write $G_A(y,u)$ and $G_B(y,u)$ for $G$ evaluated at $\sin\varphi=X/\sqrt{X^2+Z^2}$ and $\cos\varphi=Z/\sqrt{X^2+Z^2}$, with the respective $X$.

A molecule with a smaller slope than the line to $u$ on A has struck A before reaching $u$. One with a greater slope than the line to $u$ on B has struck B. Hence:

- The fraction passing directly is $G_B(y,1)-G_A(y,1)$.
- The fraction first striking A in $du$ is $\partial_uG_A\,du$.
- The fraction first striking B in $du$ is $-\partial_uG_B\,du$.

Weight the last two by $1-P(1-u)$ and $P(u)$. Since $G_A(y,0)=0$, the term $\int_0^1\partial_uG_A\,du$ cancels $-G_A(y,1)$. The transmission probability becomes

$$M(S)=\int_0^1\!dy\left\{G_B(y,1)-\int_0^1\!du\left[P(u)\,\partial_uG_B+P(1-u)\,\partial_uG_A\right]\right\}.$$

**Student:** And the backward probability? Must I start again?

**Lecturer:** Use the half-turn once more. It changes a molecule entering from side 2 into one entering from side 1 and reverses the drift. Therefore

$$M_{12}=M(S),\qquad M_{21}=M(-S).$$

At $S=0$ the two agree, so $K_0=1$ and $W_{\max}=0$. Stationary blades do not pump under these premises.

## Several rows and several gases

**Student:** Suppose I put rows in series. Do I match $W$?

**Lecturer:** Match the molecular rate. Let the gas in each gap satisfy premise 2, and let no gas enter or leave there. In steady state every row carries the same $\dot N$. If $p_j$ is the inlet pressure of row $j$, common $m$ and $T$ give

$$q=W_jA_jp_j=\text{the same for all rows},\qquad p_{j+1}=K_jp_j .$$

Put $W_j=M_{12,j}-M_{21,j}\,p_{j+1}/p_j$ into $q$ and solve for the inlet pressure:

$$p_j=\frac{p_{j+1}}{K_{0,j}}+\frac{q}{A_jM_{12,j}} .$$

**Student:** The first term remains even when no gas is pumped.

**Lecturer:** That is the backstreaming limit. For $q=0$, repeated use of the relation divides the foreline pressure by every row's $K_{0,j}$. The zero-flow compression of the stack is their product.

For a mixture, premises 1 and 4 let us treat each gas $i$ separately, with its own mass and hence its own $S$. If the vessel has no source or sink of any gas, every net rate is zero in steady state. The total inlet pressure is

$$p_{\text{limit}}=\sum_i\frac{p_{\text{fore},i}}{K_{0,i}},\qquad K_{0,i}=\prod_jK_{0,i,j}.$$

**Student:** So I add partial pressures, not compressions.

**Lecturer:** Yes. Each gas contributes its own foreline pressure divided by its own stack compression.

## A closed row on hydrogen

**Student:** Give me numbers for H₂ and a 20° row.

**Lecturer:** Take $m=$ 2.016 amu and $T=$ 300 K. For a model row, assume $U=$ 350 m/s and $\sigma=a/b=$ 0.8. Here $\cos\alpha=$ 0.940, which exceeds $\sigma$. The blades overlap when viewed along $z$, and that is what "closed" means here.

The thermal speed $\sqrt{2kT/m}$ is 1573 m/s, so $S=$ 0.222.

To solve for $P$, divide each chord into 40 equal strips. Take $P$ constant on each strip, integrate $\partial_vg$ across the strip by taking end differences, and impose the equation at strip midpoints. This gives a set of linear equations. In $M$, use end differences of $G_A$ and $G_B$ in the same way, and average over 40 midpoints in $y$. The result is

| Quantity | Value |
|---|---|
| $M_{12}$ | 0.264 |
| $M_{21}$ | 0.167 |
| $K_0=M_{12}/M_{21}$ | 1.58 |
| $W_{\max}=M_{12}-M_{21}$ | 0.0969 |

**Student:** How do I know the strips haven't decided the answer?

**Lecturer:** Halve their number, both on the chord and across the opening. Neither probability changes by more than 2 percent.

Now let the row work at $K=$ 1.2. The straight line gives

$$W=W_{\max}\frac{K_0-K}{K_0-1},$$

which is 0.0636.

**Student:** And if an identical disk follows?

**Lecturer:** Put it on the same shaft, with the gap gas at rest relative to the casing, as premise 2 requires. The areas are equal, so $W_2=W_1p_1/p_2=W_1/K_1=$ 0.0530. Its compression is $K_2=K_0-W_2/M_{21}=$ 1.26. The second disk receives denser gas, needs a smaller $W$ to carry the same rate, and so works at a higher compression than the first.

**Student:** What remains at the inlet when the flow stops?

**Lecturer:** Assume a stack of 10 such disks and a hydrogen partial pressure of 0.01 Pa in the foreline. The stack compression is $K_0$ to the power 10, or 98.1. The hydrogen term in the backstreaming sum is therefore

$$p_{\text{H}_2}=\frac{p_{\text{fore},\text{H}_2}}{K_0^{\,n}},$$

where $n$ is the number of disks. For this model stack it is 1.02 × 10⁻⁴ Pa.